# Migration length from diffusion-limited pairing: gallium in silicon

A substitutional gallium atom A in silicon is taken as immobile. It moves when it captures a self-interstitial I and forms a mobile pair AI, and it stops when the pair breaks up:

$$A + I \rightleftharpoons AI .$$

The migration length $L$ measures how far the atom travels in one such event. If capture occurs on contact at a radius $R$, and pairs are lost by the reverse reaction alone, then

$$\boxed{L^2=\frac{d_{AI}\,K_{AI}}{4\pi R D_I}}$$

The interstitial concentration $C_I$ is absent from this formula. A supersaturation of self-interstitials therefore makes migration events more frequent without making them longer.

## Symbols and conventions

- $C_A$, $C_I$ and $C_{AI}$ are the concentrations of substitutional dopant, free interstitials and pairs.
- $D_I$ and $d_{AI}$ are the diffusivities of a free interstitial and of a pair.
- $K_{AI}$ is the pairing constant, with the dimension of a volume. Equilibrium of the reaction means $C_{AI}=K_{AI}C_AC_I$.
- $g$ is the capture rate per substitutional atom, and $r$ is the break-up rate per pair.
- An event starts with the capture of an interstitial from the surrounding population and ends when the partner has rejoined that population. Recapture of the same partner belongs to the same event, and $d_{AI}$ and $K_{AI}$ refer to pairs counted in this way.
- $L$ is defined along one axis, the depth $x$: the mean square displacement per event is $\langle x^2\rangle=2L^2$. In three dimensions, an isotropic event has a mean square displacement of $6L^2$.

## Route 1: rate equations and detailed balance

**Step 1: capture rate.** Place the dopant atom at the origin. In the steady state the interstitial concentration $c(\rho)$ around it obeys

$$\frac{1}{\rho^2}\frac{d}{d\rho}\left(\rho^2\frac{dc}{d\rho}\right)=0,\qquad c(R)=0,\qquad c(\infty)=C_I .$$

The general solution is $a+b/\rho$, and the two boundary conditions give

$$c(\rho)=C_I\left(1-\frac{R}{\rho}\right).$$

The number of interstitials arriving per unit time is the inward flux through a sphere of radius $\rho$:

$$g=4\pi\rho^2D_I\frac{dc}{d\rho}=4\pi RD_IC_I .$$

**Step 2: break-up rate.** The net pairing rate per volume is $gC_A-rC_{AI}$. In equilibrium, detailed balance makes it vanish:

$$4\pi RD_I\,C_I^{eq}C_A^{eq}=r\,C_{AI}^{eq}=r\,K_{AI}C_A^{eq}C_I^{eq}.$$

The concentrations cancel, so

$$r=\frac{4\pi RD_I}{K_{AI}} .$$

The break-up of an isolated pair does not involve other interstitials. The same $r$ therefore applies when $C_I$ differs from $C_I^{eq}$.

**Step 3: distance travelled.** Let a pair form at $x=0$ at time zero. The probability density $n(x,t)$ of finding it still paired at $x$ obeys

$$\frac{\partial n}{\partial t}=d_{AI}\frac{\partial^2n}{\partial x^2}-rn,\qquad n(x,0)=\delta(x).$$

The density of break-up positions is $w(x)=r\int_0^\infty n\,dt$. Integrate the equation over all times. Since $n$ vanishes at late times, the left side gives $-\delta(x)$, and

$$\frac{d_{AI}}{r}\,\frac{d^2w}{dx^2}-w=-\delta(x).$$

The solution that decays on both sides and has the required jump in slope at $x=0$ is

$$w(x)=\frac{1}{2L}e^{-|x|/L},\qquad L^2=\frac{d_{AI}}{r}.$$

Its second moment is $2L^2$, in agreement with the definition of $L$. Inserting $r$ from Step 2 gives

$$L^2=\frac{d_{AI}K_{AI}}{4\pi RD_I}.$$

## Route 2: first arrivals and a time budget

This route follows one dopant atom over a long time $\mathcal T$. It uses neither a steady concentration profile nor a break-up rate.

**Step 1: count the arrivals.** Treat the interstitials as independent random walkers, placed at random with mean density $C_I$ outside the capture sphere. Let $p(\rho,t)$ be the probability that a walker starting at distance $\rho$ has touched the sphere by time $t$. It obeys

$$\frac{\partial p}{\partial t}=D_I\frac{1}{\rho^2}\frac{\partial}{\partial\rho}\left(\rho^2\frac{\partial p}{\partial\rho}\right),\qquad p(R,t)=1,\qquad p(\rho,0)=0 .$$

The product $\rho p$ satisfies the one-dimensional diffusion equation, with the fixed value $R$ at $\rho=R$. Hence

$$p(\rho,t)=\frac{R}{\rho}\,\mathrm{erfc}\left(\frac{\rho-R}{\sqrt{4D_It}}\right).$$

The mean number of walkers that have arrived by time $t$ is

$$M(t)=C_I\int_R^\infty4\pi\rho^2p\,d\rho .$$

Put $\rho=R+s$ and use

$$\int_0^\infty\mathrm{erfc}\left(\frac{s}{a}\right)ds=\frac{a}{\sqrt\pi},\qquad \int_0^\infty s\,\mathrm{erfc}\left(\frac{s}{a}\right)ds=\frac{a^2}{4},\qquad a=\sqrt{4D_It}.$$

The result is

$$M(t)=4\pi RD_IC_It+8\sqrt\pi\,R^2C_I\sqrt{D_It}.$$

For independent, randomly placed walkers, the probability of no arrival by time $t$ is $e^{-M(t)}$. The second term of $M$ is smaller than the first by the factor $2R/\sqrt{\pi D_It}$. When this factor is small at the typical waiting time, the mean waiting time is $1/g$ with $g=4\pi RD_IC_I$.

**Step 2: divide the time.** Let $\theta$ be the fraction of time that the atom spends paired. It is unpaired for a time $(1-\theta)\mathcal T$, so the mean number of events is

$$N=g(1-\theta)\mathcal T .$$

With the interstitials held at concentration $C_I$, the pairing reaction reaches its own equilibrium. The law of mass action then gives the ratio of paired to unpaired atoms, which is also the ratio of the times:

$$\frac{\theta}{1-\theta}=\frac{C_{AI}}{C_A}=K_{AI}C_I .$$

**Step 3: compute the displacement twice.** The atom diffuses with $d_{AI}$ while paired and rests otherwise:

$$\langle X^2\rangle=2d_{AI}\theta\mathcal T .$$

The same displacement is a sum over events. Their displacements are independent and have zero mean, so the cross terms vanish:

$$\langle X^2\rangle=N\cdot2L^2=2L^2g(1-\theta)\mathcal T .$$

Equating the two expressions gives

$$L^2=\frac{d_{AI}}{g}\,\frac{\theta}{1-\theta}=\frac{d_{AI}K_{AI}C_I}{4\pi RD_IC_I}=\frac{d_{AI}K_{AI}}{4\pi RD_I}.$$

Here $C_I$ cancels because the ratio of paired to unpaired time and the capture rate are both proportional to it.

## What each route assumes

**Both routes** take the substitutional atom as immobile, capture as certain on contact at $R$, and the forces between A and I as zero beyond $R$. The capture regions of different dopant atoms do not overlap, and a pair does not capture a second interstitial. The solution is dilute, and temperature and Fermi level are uniform, so that $K_{AI}$, $D_I$ and $d_{AI}$ are constants.

**Route 1** also assumes a steady interstitial profile around each atom and a constant break-up probability per unit time. In return it gives the full exponential distribution $w(x)$.

**Route 2** also assumes independent, randomly placed interstitials, waiting times long compared with $R^2/D_I$, and equality of time and ensemble averages. It needs no particular distribution of pair lifetimes, and it gives the second moment of the displacement rather than its distribution.

The premise about pair loss can be relaxed in Route 1. If another reaction removes pairs at a rate $r'$ per pair and leaves the dopant immobile, the total loss rate is $r+r'$, and

$$L^2=\frac{d_{AI}}{r+r'} .$$

If $r'$ depends on a defect concentration, so does $L$.

## A model calculation at 900 °C

The following parameters are assumed, so the results belong to a model of gallium in silicon:

| Assumed quantity | Value |
|---|---|
| Capture radius $R$ | 0.5 nm |
| Interstitial diffusivity $D_I$ | 10⁻⁶ cm²/s |
| Pair diffusivity $d_{AI}$ | 10⁻⁷ cm²/s |
| Equilibrium concentration $C_I^{eq}$ | 10¹⁰ cm⁻³ |
| Pair binding energy $E_b$ | 1.0 eV |
| Prefactor $K_0$ | 10⁻²² cm³ |

With $K_{AI}=K_0\exp(E_b/k_BT)$, the pairing constant is 1.98 × 10⁻¹⁸ cm³. The break-up rate is $r=$ 3.18 × 10⁵ s⁻¹, and the migration length is $L=$ **5.61 nm**.

Now let $C_I=S\,C_I^{eq}$ and anneal for $t=$ 60 s, starting with all gallium substitutional. The long-time dopant diffusivity is $D_A=d_{AI}\theta$. The paired fraction settles at the rate $g+r$, so for $t\gg1/r$ the root mean square displacement in depth is $\sqrt{2D_At}$. In the table, $L$ is recomputed in each row from $L^2=D_A/[g(1-\theta)]$.

| $S$ | $g$ (s⁻¹) | $D_A$ (cm²/s) | $gt$ | $\sqrt{2D_At}$ (nm) | $L$ (nm) |
|---|---|---|---|---|---|
| 1 | 0.00628 | 1.98 × 10⁻¹⁵ | 0.377 | 4.87 | 5.61 |
| 10 | 0.0628 | 1.98 × 10⁻¹⁴ | 3.77 | 15.4 | 5.61 |
| 100 | 0.628 | 1.98 × 10⁻¹³ | 37.7 | 48.7 | 5.61 |

At $S=$ 100 the paired fraction is 1.98 × 10⁻⁶, so the number of events is close to $gt$. The correction factor $2R/\sqrt{\pi D_It}$ from Route 2, taken at $t=1/g$, is 4.47 × 10⁻⁵ in the same row.

## Consequence for a dopant profile

For $\theta\ll1$ and $t\gg1/r$, the number of events per atom follows a Poisson distribution with mean $gt$. The Fourier transform of $w(x)$ is $1/(1+q^2L^2)$. For $m$ independent events it is raised to the power $m$, so an initially sharp dopant layer acquires the transform

$$\sum_{m=0}^{\infty}e^{-gt}\frac{(gt)^m}{m!}\frac{1}{(1+q^2L^2)^m}=\exp\left(-gt\,\frac{q^2L^2}{1+q^2L^2}\right).$$

The profile depends on two quantities, $gt$ and $L$. The $m=0$ term is the fraction $e^{-gt}$ that has not moved; for $S=$ 1 and 60 s it is 0.686.

Since $g\propto S$ and $L$ is independent of $S$, anneals at the same temperature with equal $St$ give the same profile. In the model, 6 s at $S=$ 10 replaces 60 s at $S=$ 1.